# Why erasing a hole-free floating-body ferroelectric transistor is inefficient

An n-channel ferroelectric transistor is erased by a negative gate pulse, which must turn the polarization away from the channel. This needs positive charge on the channel side of the ferroelectric. A floating film without holes can offer little more than its ionized donors. Once the electrons have been driven out, nothing holds the film's potential, and it follows the gate. If $C_F$ is the capacitance of the ferroelectric at fixed polarization and $C_B$ the capacitance from the film's front surface to ground, then each further volt on the gate divides as

$$
\frac{d\psi}{dV}=\frac{C_F}{C_F+C_B},\qquad
\frac{d(V-\psi)}{dV}=\frac{C_B}{C_F+C_B},
$$

where $V$ is the gate voltage and $\psi$ the potential of the front surface. With $C_B\ll C_F$ the ferroelectric receives almost nothing.

The divider applies only after full depletion. Electrons that still compensate the polarization hold the film near the source potential, so an erase can begin normally and then stall.

## The model

From the gate downwards, the stack consists of a ferroelectric of thickness $t_F$, an n-type film of thickness $t_S$ with donor density $N_D$, a back insulator and a grounded back electrode. The n+ source and drain are at 0 V and exchange electrons freely with the film, but no holes are available. The gate is long, so fields at mid-channel are vertical, and the pulse is slow enough for the polarization to follow its field.

Fields and the displacement $D$ are positive when they point from gate to film. The voltage $V$ is measured from flat band, and the grounded back electrode is assumed to cause no band bending of its own. The polarization $P$ is positive toward the film; this is the programmed state, which attracts electrons. Electrons trapped at the ferroelectric–film interface contribute a charge $\sigma\le 0$ per area, taken as fixed during the pulse.

The ferroelectric field is $E=(V-\psi)/t_F$. Its background permittivity $\varepsilon_F$ gives $C_F=\varepsilon_F/t_F$, so that $\varepsilon_F E=C_F(V-\psi)$. Gauss's law at the interface then gives the displacement entering the film:

$$
D=C_F(V-\psi)+P+\sigma. \tag{1}
$$

## Electrons hold the body at first

If $D>0$, field lines from the ferroelectric end on electrons. These come from the source and keep $\psi$ near zero, apart from the band bending of the electron layer.

When $D$ becomes negative, electrons leave and donors are exposed to a depth $w$. The field vanishes at the depletion edge, so $D+qN_Dw=0$. With film permittivity $\varepsilon_S$, integrating the field gives

$$
\psi=\frac{1}{\varepsilon_S}\int_0^w(D+qN_Dx)\,dx
=\frac{1}{\varepsilon_S}\left(Dw+\frac{qN_Dw^2}{2}\right)
=-\frac{D^2}{2qN_D\varepsilon_S}.
$$

The last step uses $w=-D/(qN_D)$. Depletion reaches the back of the film when $D=-Q_D$, where $Q_D=qN_Dt_S$. With $C_S=\varepsilon_S/t_S$, the front potential is then

$$
\psi_d=-\frac{Q_D^2}{2qN_D\varepsilon_S}=-\frac{Q_D}{2C_S}.
$$

Inserting $D=-Q_D$ and $\psi=\psi_d$ in (1) gives the gate voltage at which this happens:

$$
V_0=\psi_d-\frac{Q_D+P+\sigma}{C_F}. \tag{2}
$$

A large uncompensated $P$ therefore postpones depletion. As $P$ falls during switching, $V_0$ moves toward zero, and the pulse itself brings the film to depletion.

## After depletion the body floats

Every donor is now exposed. The displacement grows from $D$ at the front to $D+Q_D$ at the back. Its mean in the film is $D+Q_D/2$, so the film drops $(D+Q_D/2)/C_S$. The back insulator, of capacitance $C_X$, drops $(D+Q_D)/C_X$. Adding the two and writing $D+Q_D/2=(D+Q_D)-Q_D/2$,

$$
\psi=(D+Q_D)\left(\frac1{C_S}+\frac1{C_X}\right)-\frac{Q_D}{2C_S}.
$$

The bracket is $1/C_B$, the film and back insulator in series, and the last term is $\psi_d$. Hence

$$
D=-Q_D+C_B(\psi-\psi_d). \tag{3}
$$

Equating (1) and (3) and collecting $\psi$ on one side gives

$$
\psi=\frac{C_FV+P+\sigma+Q_D+C_B\psi_d}{C_F+C_B}. \tag{4}
$$

At fixed $P$ and $\sigma$, the derivative of (4) is the divider stated at the beginning. The donors and the interface charge set where the divider begins, but not its slope.

Switching makes the following stronger. When $P$ changes with $E$, a gate step also changes it by $(dP/dE)(dV-d\psi)/t_F$. Let $C_P=(dP/dE)/t_F$. Differentiating (1) and (3) and equating the results,

$$
(C_F+C_P)(dV-d\psi)=C_B\,d\psi
\quad\Rightarrow\quad
\frac{d\psi}{dV}=\frac{C_F+C_P}{C_F+C_P+C_B}. \tag{5}
$$

A ferroelectric near its coercive field has a large $C_P$. It then acts as a large capacitor in series with a small one, and the small one takes the voltage.

## The same result as a charge limit

Suppose the pulse leaves $E\le0$. This holds in every erase treated here, but can fail if traps overcompensate the polarization. Then $\varepsilon_FE\le0$ and (1) gives $P+\sigma\ge D$. Also, $E\le0$ means $\psi\ge V$. Using this in (3), with $V$ and $\psi_d$ both negative,

$$
P+\sigma\ \ge\ -Q_D-C_B\left(|V|-|\psi_d|\right). \tag{6}
$$

The shape of the hysteresis loop does not enter. Even a ferroelectric with a very small coercive field cannot reverse further than this, because the field lines that reach it from the film side must start on donors or on the distant back electrode. Within the model, the inefficiency is a shortage of positive charge, and the loss of field is how that shortage appears in the voltages.

## A gallium oxide example

Ga2O3 suits the question: it is readily made n-type, has a wide gap and has practically no mobile holes. The example has 10 nm of ferroelectric hafnia-zirconia (relative permittivity 30), 10 nm of Ga2O3 (permittivity 10, $N_D=10^{18}$ cm$^{-3}$) and 20 nm of silica. The erase voltage is −3 V.

The capacitances are $C_F=2.656$, $C_S=0.885$ and $C_X=0.173$ µF/cm², so

$$
C_B=\frac{0.885\times0.1727}{0.885+0.1727}=0.1445\ \mu\mathrm{F/cm^2}.
$$

The body follows the gate with slope $2.656/(2.656+0.1445)=0.948$, which leaves 5.2 % for the ferroelectric.

Take first a polarization that is frozen and fully compensated by traps, $P+\sigma=0$. The donor charge is 0.160 µC/cm² and $\psi_d=-0.0905$ V, so (2) gives $V_0=-0.0905-0.160/2.656=-0.151$ V. Nearly the whole pulse lies beyond depletion:

$$
\psi=-0.0905+0.9484\,(-3+0.151)=-2.79\ \mathrm{V}.
$$

The ferroelectric keeps 0.21 V, a field of 0.21 MV/cm in magnitude. An ideal conducting body held at 0 V would give 3.0 MV/cm. A numerical solution of Poisson's equation with Fermi–Dirac electrons gives the same body potential, −2.7927 V.

The opposite pulse shows what the carriers do. At +3 V, with the same frozen charge, electrons enter and the body rises only to 0.77 V with classical electron statistics, or to about 1.0 V when confinement in the thin electron layer is included. The ferroelectric then receives 2.0 to 2.2 V, roughly ten times what it keeps during erase.

## Where a switching erase stops

Now let the polarization follow the upper branch of a saturated loop,

$$
P=P_s\tanh\frac{E+E_c}{E_w},
$$

with $P_s=20$ µC/cm², coercive field $E_c=1.0$ MV/cm and width $E_w=0.5$ MV/cm. At zero field $P=19.28$ µC/cm². Traps compensate a stated fraction of this value. At −3 V the result is:

| Trapped fraction | $\psi$ (V) | $E$ (MV/cm) | $P$ (µC/cm²) |
|---|---:|---:|---:|
| 0 | −2.05 | −0.95 | 2.1 |
| 0.5 | −2.31 | −0.69 | 11.0 |
| 1 | −2.91 | −0.09 | 19.0 |

With the held conductor, $P$ reaches −20.0 µC/cm² in all three cases.

Without traps, the polarization ends far below 19.28 µC/cm², but the pulse does only part of this. The many electrons needed to compensate it bend the bands at the front of the film. Even at zero gate voltage, before the pulse, this puts about −0.8 MV/cm across the ferroelectric and lowers $P$ to about 8 µC/cm² with classical electron statistics, or about 6 when electron confinement is included. The pulse then removes most of the remainder while the departing electrons still hold the body, and stalls just below the coercive field. Equation (1) shows why: the available displacement is nearly zero, so $P$ must nearly cancel $\varepsilon_FE$. Here $\varepsilon_FE=-2.656\times0.948=-2.52$ µC/cm², and $P=2.07$ µC/cm² leaves, when unrounded values are used, $D\approx-0.44$ µC/cm². By (5), the body at this point follows the gate with slope 0.997.

With full trapping there are few mobile electrons to remove. The film depletes early, and the polarization hardly moves. The field is even smaller than in the frozen case, because the slight fall of $P$ uses part of the same small displacement.

The limit (6) is $-0.160-0.1445(3-0.0905)=-0.58$ µC/cm² for $P+\sigma$. Full reversal without traps needs $2.656\times3+19.99=27.96$ µC/cm² of positive charge in the held conductor. The floating stack supplies 0.444 µC/cm². Only 0.160 of this is donor charge in the film; the remaining 0.28 sits on the back electrode.

These are values at the end of the pulse. The polarization left after the gate returns to zero would require the return path of the loop, which is not treated here.

## What would help, and when

Increasing $C_B$ attacks the cause. With the other layers fixed and $P+\sigma=0$, thinning the silica from 20 to 5 nm doubles the ferroelectric field, from 0.21 to 0.42 MV/cm. This does not rescue the switching erase: the same change lowers the final polarizations in the table by less than 0.5 µC/cm². The depleted film sets a ceiling: as $C_X\to\infty$, $C_B\to C_S$, and the share of further gate voltage approaches $0.885/(2.656+0.885)=25$ %.

Thinning the ferroelectric does little. At fixed polarization the field gained per volt is

$$
\left|\frac{dE}{dV}\right|=\frac{1}{t_F}\frac{C_B}{C_F+C_B}=\frac{C_B}{\varepsilon_F+C_Bt_F},
$$

which rises only from 0.052 to 0.054 MV/cm per volt as $t_F\to0$. The charge that can reach the back electrode sets the field.

A larger pulse is also a poor remedy. For $P+\sigma=0$, the ferroelectric has 0.06 V across it at depletion and needs 1.0 V to reach the coercive field. At a 5.2 % share, the missing 0.94 V costs about 18 V on the gate. If traps fully compensate the initial 19.28 µC/cm² and the polarization then switches, the model asks for about 150 V merely to bring $P$ to zero (and about 300 V to reverse it to −19 µC/cm²), which the stack could not survive. In either case the body would lie far more than one band gap below the source, where the assumption of no holes is no longer safe.

Supplied holes can stop the fall of $\psi$, but only after the valence band has risen to the Fermi level, which takes a band bending of roughly one gap. In a model film with a gap of 1.1 eV, other parameters unchanged and $P+\sigma=0$, allowing holes in equilibrium with the source stops the body at −1.58 V. The ferroelectric field becomes 1.43 MV/cm. The body passes the 1.1 V mark because the hole layer needs further band bending as it fills. These values give the holes a mass of 0.28 electron masses, equal to the electron mass used for the film, and treat them classically; confinement in the thin hole layer shifts them to about −1.76 V and 1.24 MV/cm. With the 4.8 eV gap of Ga2O3, allowing holes leaves the body at −2.79 V: the pulse never reaches the point where they would appear. A hole contact thus helps films of modest gap, but not this one at this voltage. Even in the 1.1 eV film, a switching erase at −3 V remains incomplete. With confinement included, $P$ ends at about −2, 6 and 13 µC/cm² for trapped fractions of 0, 0.5 and 1, because filling the hole layer takes up much of the gate voltage. These numbers depend on the hole mass. Heavier holes need less band bending: for a mass of 1.0 electron mass, with confinement, the frozen case gives about −1.51 V and 1.49 MV/cm, and $P$ ends at about −6, 1 and 7 µC/cm², still short of full reversal. The field at the front of the film in these switching states is 5 to 9 MV/cm for the light holes and 10 to 16 MV/cm for the heavy ones, far more than a real film of so small a gap is expected to carry without tunnelling, so the values illustrate the model and do not predict a device.

## How far the model can be trusted

The parameters are rough typical values for hafnia-zirconia and doped Ga2O3 films, and none is meant to describe a particular device. The held conductor is an upper reference. Its 28 µC/cm² would put about 32 MV/cm at the surface of a film of permittivity 10, which no real hole layer in Ga2O3 should be expected to support.

The result depends strongly on the interface charge, which is assumed fixed during the pulse. The table shows that the trapped fraction moves the final polarization from 2 to 19 µC/cm². Traps that release electrons during the pulse make $\sigma$ less negative, and donor-like traps that empty add positive charge. A density of $10^{13}$ cm$^{-2}$ corresponds to 1.6 µC/cm², almost three times the limit in (6). Slow domain switching would reduce the erase further, while trap-assisted leakage could supply charge; neither is included.

Other omissions are small for these numbers, taken at mid-channel of a long gate at the end of the erase:

- **Source and drain edges.** In a two-dimensional solution for the depleted stack, the front potential reaches 90 % of its mid-channel value about 16 nm from the source. The ferroelectric field, a small difference of two large potentials, is more sensitive: for $P+\sigma=0$ it is still twice its mid-channel value about 19 nm from the source and comes within 10 % of it only beyond about 41 nm. With source and drain both extending under the gate, the mid-channel field is about 0.88, 0.45 and 0.23 MV/cm for gates of 30, 50 and 100 nm, against 0.21 MV/cm for a long gate. The divider therefore describes the middle of gates of about 100 nm or longer; for shorter gates, and near the contacts of any gate, it overstates the loss.
- **Thermal holes.** Taking equal band masses, the intrinsic density is about $2\times10^{-22}$ cm$^{-3}$ at 300 K and $3\times10^{-12}$ cm$^{-3}$ at 400 K. A separate calculation with electrons only, which therefore does not test thermal holes, shows that heating to 400 K leaves the body potential unchanged at −2.79 V.
- **Band-to-band tunnelling.** The largest body shift, 2.91 V, is 1.89 V short of the shift that would align the film's valence band with the source's conduction band. In a film with a 1.1 eV gap such a shift would permit this tunnelling, and the holes it creates could aid the erase.
- **Tunnelling through the ferroelectric.** For a rough barrier of 2 eV and a mass of 0.2 electron masses, the direct transmission probability is about $10^{-24}$ to $10^{-25}$.
- **Breakdown.** For $P+\sigma=0$, the fields are 0.6 MV/cm at the front of the film and 1.1 MV/cm in the silica, well below the roughly 10 MV/cm at which good silica fails. The states with an electron layer are more severe. At +3 V with frozen charge, and at zero gate voltage without traps, the field at the front of the film is about 7 MV/cm with classical statistics, or 6.0 and 4.6 MV/cm with confinement. This is comparable to the roughly 8 MV/cm estimated for breakdown of Ga2O3, although it acts only across the thin electron layer.

## Computed values

```
INPUTS (rough typical values)
thickness ferroelectric, film, back: 10, 10, 20 nm
relative permittivities, same order: 30, 10, 3.9
donor density: 1.0e+18 cm^-3; electron mass: 0.28 m_e
band gap: 4.8 eV; erase voltage: -3.0 V
saturation polarization: 20.0 uC/cm2
coercive field, loop width: 1.00, 0.50 MV/cm
DIVIDER, ZERO NET INTERFACE CHARGE
C_F: 2.656 uF/cm2; C_S: 0.885 uF/cm2
C_X: 0.1727 uF/cm2; C_B: 0.1445 uF/cm2
donor charge Q_D: 0.1602 uC/cm2; psi_d: -0.0905 V
gate voltage at full depletion: -0.1508 V
body-following slope: 0.9484; ferroelectric share: 0.0516
body potential, divider: -2.7927 V; Poisson: -2.7927 V
ferroelectric voltage: -0.2073 V
ferroelectric field: -0.207 MV/cm
held conducting body, field: -3.000 MV/cm
back insulator 5 nm: body -2.5765 V, field -0.423 MV/cm
END OF ERASE PULSE WITH SWITCHING
polarization on upper branch at zero field: 19.28 uC/cm2
trapped fraction 0.0: body -2.052 V, field -0.948 MV/cm, P 2.07 uC/cm2
trapped fraction 0.5: body -2.309 V, field -0.691 MV/cm, P 10.99 uC/cm2
trapped fraction 1.0: body -2.906 V, field -0.094 MV/cm, P 18.96 uC/cm2
held conducting body: P -19.99 uC/cm2
lower limit of P + sigma, floating: -0.581 uC/cm2
positive body charge, held, no traps: 27.96 uC/cm2
positive body charge, floating, no traps: 0.444 uC/cm2
body-following slope while switching, no traps: 0.9966
ROLE OF CARRIERS, ZERO NET INTERFACE CHARGE
body at +3.0 V gate, electrons present: 0.765 V
body at erase, holes supplied, gap 1.1 eV: -1.575 V
ferroelectric field in that case: -1.425 MV/cm
body at erase, holes allowed, gap 4.8 eV: -2.793 V
NEGLECTED EFFECTS
distance from source to 90 % of plateau: 17 nm (1 nm grid)
body potential at 400 K: -2.7927 V
log10 intrinsic density in cm^-3, 300 K: -21.7; 400 K: -11.5
gap minus largest body shift (band-to-band margin): 1.89 eV
assumed gate barrier: 2.0 eV; tunnelling mass: 0.2 m_e
log10 direct tunnelling probability, ferroelectric: -24.5
front film field: -0.622 MV/cm; back insulator field: -1.131 MV/cm
```
